# Referee's Comment on Inferring Adsorbate Tilt from a Polar-Angle Histogram: test program

```python
"""Most probable polar tilt of an upright adsorbate.

Result under test: for tilt energy U = kappa*theta^2/2 the density per unit
polar angle, sin(theta)*exp(-U/kT), peaks where theta*tan(theta) = t, with
t = kT/kappa, hence near sqrt(t), although U is lowest at theta = 0.
theta: angle from surface normal (rad); kappa: tilt stiffness (eV/rad^2);
kT: thermal energy (eV); t: variance of each tilt component (rad^2).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ive

k_B = const.k / const.e
kappa = 1.5
temperature = 400.0
kT = k_B * temperature
t = kT / kappa
sigma = np.sqrt(t)
deg = np.degrees


def peak_angle(log_density, points=2000):
    """Global maximum on (0, pi/2), found directly from the density."""
    grid = np.linspace(1e-4, np.pi / 2 - 1e-4, points)
    i = int(np.argmax(log_density(grid)))
    low, high = grid[max(i - 1, 0)], grid[min(i + 1, points - 1)]
    found = minimize_scalar(lambda x: -log_density(np.array([x]))[0],
                            bounds=(low, high), method="bounded",
                            options={"xatol": 1e-11})
    return found.x


def log_p_harmonic(x, ratio=t):
    return np.log(np.sin(x)) - x**2 / (2 * ratio)


def peak_root(ratio):
    return brentq(lambda x: x * np.sin(x) - ratio * np.cos(x), 0, np.pi / 2)


# Momentum integral: the azimuthal momentum supplies the factor sin(theta)
def momentum_integral(x):
    return quad(lambda p: np.exp(-p**2 / (2 * np.sin(x)**2)), -12, 12,
                points=[0.0])[0]


assert abs(momentum_integral(0.3) / momentum_integral(1.1)
           - np.sin(0.3) / np.sin(1.1)) < 1e-7

# Peak condition, uniqueness and small-angle expansion
for ratio in (0.005, 0.02, t, 0.1, 0.7, 3.0):
    direct = peak_angle(lambda x: log_p_harmonic(x, ratio))
    assert abs(direct - peak_root(ratio)) < 1e-6
    full = np.linspace(1e-4, np.pi - 1e-4, 5001)
    slope_sign = np.sign(np.diff(log_p_harmonic(full, ratio)))
    assert np.count_nonzero(np.diff(slope_sign)) == 1
    if ratio <= 0.1:
        series = np.sqrt(ratio) * (1 - ratio / 6)
        assert abs(direct / series - 1) < 0.05 * ratio**2 + 1e-6
theta_peak = peak_angle(log_p_harmonic)

# Averages by quadrature against the small-angle law
def weight(x):
    return np.sin(x) * np.exp(-x**2 / (2 * t))


def integral(f, a=0.0, b=np.pi / 2):
    return quad(f, a, b, epsabs=1e-13, limit=200)[0]


norm = integral(weight)
mean_angle = integral(lambda x: x * weight(x)) / norm
rms_angle = np.sqrt(integral(lambda x: x**2 * weight(x)) / norm)
median_angle = brentq(lambda a: integral(weight, 0, a) / norm - 0.5, 0.01, 1)
below_peak = integral(weight, 0, theta_peak) / norm
mean_energy = kappa * rms_angle**2 / 2
# Allowed relative difference is of order t, the neglected curvature
for value, law in ((mean_angle, np.sqrt(np.pi * t / 2)),
                   (rms_angle, np.sqrt(2 * t)),
                   (median_angle, np.sqrt(2 * t * np.log(2))),
                   (below_peak, 1 - np.exp(-0.5)), (mean_energy, kT)):
    assert abs(value / law - 1) < t

# Isotropic directions from Cartesian normals, then Boltzmann weighting
rng = np.random.default_rng(7)
vectors = rng.standard_normal((3, 3000000))
angles = np.arctan2(np.hypot(vectors[0], vectors[1]), vectors[2])
boltzmann = np.exp(-angles**2 / (2 * t))
total = boltzmann.sum()
edges = sigma * np.arange(0, 3.5, 0.5)
fractions = []
for a, b in zip(edges[:-1], edges[1:]):
    inside = (angles >= a) & (angles < b)
    f = boltzmann[inside].sum() / total
    error = np.sqrt(np.sum((boltzmann * (inside - f))**2)) / total
    assert abs(f - integral(weight, a, b) / norm) < 5 * error
    fractions.append(f)
fractions = np.array(fractions)
solid_angles = 2 * np.pi * (np.cos(edges[:-1]) - np.cos(edges[1:]))
per_solid_angle = fractions / solid_angles
assert np.argmax(fractions) in (1, 2)
assert np.all(np.diff(per_solid_angle) < 0)

# Curvature of -kT ln p at its minimum
h = 1e-3
samples = log_p_harmonic(theta_peak + h * np.array([-1, 0, 1]))
apparent = -kT * (samples[0] - 2 * samples[1] + samples[2]) / h**2
assert abs(apparent / (kappa + kT / np.sin(theta_peak)**2) - 1) < 1e-3
assert abs(apparent / (2 * kappa) - 1) < t

# Other energy shapes of equal stiffness at zero tilt
peak_cos = peak_angle(lambda x: np.log(np.sin(x)) - (1 - np.cos(x)) / t)
peak_sin2 = peak_angle(lambda x: np.log(np.sin(x)) - np.sin(x)**2 / (2 * t))
assert abs(peak_cos / (sigma * (1 - t / 12)) - 1) < 0.1 * t**2 + 1e-6
assert abs(peak_sin2 - np.arcsin(sigma)) < 1e-6

# Unequal stiffness: Bessel form against explicit azimuthal integration
def log_p_unequal(x, soft, stiff):
    z = x**2 * (stiff - soft) / (4 * kT)
    return np.log(np.sin(x) * ive(0, z)) - soft * x**2 / (2 * kT)


def explicit_unequal(x, soft, stiff):
    def f(phi):
        k_phi = soft * np.cos(phi)**2 + stiff * np.sin(phi)**2
        return np.exp(-k_phi * x**2 / (2 * kT))
    return np.sin(x) * quad(f, 0, 2 * np.pi)[0] / (2 * np.pi)


for x in (0.05, 0.15, 0.4):
    bessel_form = np.exp(log_p_unequal(x, 1.2, 1.8))
    assert abs(bessel_form / explicit_unequal(x, 1.2, 1.8) - 1) < 1e-7
soft_k, stiff_k = 1.2, 1.8
peak_unequal = peak_angle(lambda x: log_p_unequal(x, soft_k, stiff_k))
hinge_ratios = (10, 100, 1000)
hinge_peaks = [peak_angle(lambda x: log_p_unequal(x, kappa, r * kappa))
               for r in hinge_ratios]
assert theta_peak > hinge_peaks[0] > hinge_peaks[1] > hinge_peaks[2]
assert hinge_peaks[2] < 0.1 * theta_peak

# Quantum tilt: thermal density from diagonalization on a sinc grid
d_mc, d_co = 0.190, 0.115          # nm
m_c, m_o = 12.011, 15.999          # atomic mass units
u_nm2 = const.atomic_mass * 1e-18
inertia = m_c * d_mc**2 + m_o * (d_mc + d_co)**2
hbar2_over_I = const.hbar**2 / (inertia * u_nm2) / const.e
quantum = np.sqrt(kappa * hbar2_over_I)


def quantum_variance(h2_over_I, energy, thermal):
    return h2_over_I / (2 * energy) / np.tanh(energy / (2 * thermal))


grid = np.linspace(-1.3, 1.3, 401)
dx = grid[1] - grid[0]
n = np.arange(grid.size)
gap = n[:, None] - n[None, :]
safe_gap = np.where(gap == 0, 1, gap)
kinetic = np.where(gap == 0, np.pi**2 / 3, 2.0 / safe_gap**2)
kinetic = kinetic * (-1.0)**np.abs(gap) * hbar2_over_I / (2 * dx**2)
levels, states = np.linalg.eigh(kinetic + np.diag(kappa * grid**2 / 2))
cold = 10.0
for T in (cold, 100.0, temperature):
    populations = np.exp(-(levels - levels[0]) / (k_B * T))
    density = (states**2) @ populations / populations.sum()
    variance = density @ grid**2
    law = quantum_variance(hbar2_over_I, quantum, k_B * T)
    assert abs(variance / law - 1) < 1e-6
    gauss = np.exp(-grid**2 / (2 * law)) * dx / np.sqrt(2 * np.pi * law)
    assert np.max(np.abs(density - gauss)) < 1e-6 * gauss.max()
peak_quantum = np.sqrt(quantum_variance(hbar2_over_I, quantum, kT))
peak_cold = np.sqrt(quantum_variance(hbar2_over_I, quantum, k_B * cold))
peak_cold_classical = np.sqrt(k_B * cold / kappa)
peak_floor = np.sqrt(quantum / (2 * kappa))

# Independent bond wag: convolution of two planar Gaussian tilts
wag_quantum = 0.050
wag_inertia = m_c * m_o / (m_c + m_o) * d_co**2
h2_wag = const.hbar**2 / (wag_inertia * u_nm2) / const.e
t_wag = quantum_variance(h2_wag, wag_quantum, kT)
s = np.linspace(0, 1.6, 1601)


def log_p_convolved(r):
    r = r[:, None]
    f = (s * np.exp(-s**2 / (2 * t) - (r - s)**2 / (2 * t_wag))
         * ive(0, r * s / t_wag))
    return np.log(r[:, 0] * np.trapezoid(f, s, axis=1)) if hasattr(
        np, "trapezoid") else np.log(r[:, 0] * np.trapz(f, s, axis=1))


peak_wag = np.sqrt(t + t_wag)
assert abs(peak_angle(log_p_convolved, 600) / peak_wag - 1) < 1e-4

# Soft tilt and residence time
soft_kappa = 0.05
soft_t = kT / soft_kappa
soft_peak = peak_angle(lambda x: log_p_harmonic(x, soft_t))
barrier, prefactor = 1.5, 1e15
residence = np.exp(barrier / kT) / prefactor
period = const.h / (quantum * const.e)
assert residence > 1e6 * period


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


show("tilt stiffness kappa", kappa, "eV/rad^2")
show("temperature", temperature, "K", 0)
show("thermal energy kT", 1e3 * kT, "meV")
show("t = kT/kappa", t, "rad^2", 5)
show("sqrt(kT/kappa)", sigma, "rad", 4)
show("sqrt(kT/kappa)", deg(sigma), "deg", 3)
show("peak with -t/6 correction", deg(sigma * (1 - t / 6)), "deg", 3)
show("peak from full density", deg(theta_peak), "deg", 3)
show("median angle", deg(median_angle), "deg")
show("mean angle", deg(mean_angle), "deg")
show("rms angle", deg(rms_angle), "deg")
show("fraction below peak", 100 * below_peak, "%", 1)
show("mean tilt energy", 1e3 * mean_energy, "meV")
show("energy at peak", 1e3 * kappa * theta_peak**2 / 2, "meV")
show("apparent stiffness from -kT ln p", apparent, "eV/rad^2", 3)
print("sampled bins: range deg, share %, share per solid angle 1/sr")
for a, b, f, d in zip(edges[:-1], edges[1:], fractions, per_solid_angle):
    print(f"  {deg(a):.2f}-{deg(b):.2f}, {100*f:.1f}, {d:.2f}")
show("peak, kappa(1-cos) energy", deg(peak_cos), "deg", 3)
show("peak, kappa sin^2/2 energy", deg(peak_sin2), "deg", 3)
print(f"unequal stiffnesses: {soft_k}, {stiff_k} eV/rad^2")
show("peak, unequal stiffnesses", deg(peak_unequal), "deg")
for r, value in zip(hinge_ratios, hinge_peaks):
    show(f"peak, stiffness ratio {r}", deg(value), "deg")
show("metal-carbon distance", d_mc, "nm", 3)
show("carbon-oxygen distance", d_co, "nm", 3)
show("moment of inertia", inertia, "u nm^2", 3)
show("tilt quantum", 1e3 * quantum, "meV")
show("quantum small-angle peak, 400 K", deg(peak_quantum), "deg", 3)
show("low temperature for comparison", cold, "K", 0)
show("classical small-angle peak, cold", deg(peak_cold_classical), "deg")
show("quantum small-angle peak, cold", deg(peak_cold), "deg")
show("zero-temperature quantum peak", deg(peak_floor), "deg")
show("assumed wag quantum", 1e3 * wag_quantum, "meV", 0)
show("wag variance per component", t_wag, "rad^2", 5)
show("bond-angle peak with wag", deg(peak_wag), "deg")
show("increase of peak by wag", 100 * (peak_wag / sigma - 1), "%", 1)
show("soft tilt stiffness", soft_kappa, "eV/rad^2")
show("soft tilt, sqrt formula", deg(np.sqrt(soft_t)), "deg", 1)
show("soft tilt, full peak", deg(soft_peak), "deg", 1)
show("assumed desorption barrier", barrier, "eV", 1)
print(f"assumed desorption prefactor: {prefactor:.0e} 1/s")
print(f"residence time: {residence:.1e} s")
show("tilt period", 1e12 * period, "ps")
print("all good")
```

Printed output:

```
tilt stiffness kappa: 1.50 eV/rad^2
temperature: 400 K
thermal energy kT: 34.47 meV
t = kT/kappa: 0.02298 rad^2
sqrt(kT/kappa): 0.1516 rad
sqrt(kT/kappa): 8.685 deg
peak with -t/6 correction: 8.652 deg
peak from full density: 8.652 deg
median angle: 10.19 deg
mean angle: 10.84 deg
rms angle: 12.24 deg
fraction below peak: 39.3 %
mean tilt energy: 34.21 meV
energy at peak: 17.10 meV
apparent stiffness from -kT ln p: 3.023 eV/rad^2
sampled bins: range deg, share %, share per solid angle 1/sr
  0.00-4.34, 12.1, 6.73
  4.34-8.69, 27.6, 5.10
  8.69-13.03, 28.3, 3.15
  13.03-17.37, 18.7, 1.50
  17.37-21.71, 9.0, 0.57
  21.71-26.06, 3.2, 0.17
peak, kappa(1-cos) energy: 8.669 deg
peak, kappa sin^2/2 energy: 8.719 deg
unequal stiffnesses: 1.2, 1.8 eV/rad^2
peak, unequal stiffnesses: 8.70 deg
peak, stiffness ratio 10: 4.14 deg
peak, stiffness ratio 100: 1.51 deg
peak, stiffness ratio 1000: 0.49 deg
metal-carbon distance: 0.190 nm
carbon-oxygen distance: 0.115 nm
moment of inertia: 1.922 u nm^2
tilt quantum: 5.71 meV
quantum small-angle peak, 400 K: 8.695 deg
low temperature for comparison: 10 K
classical small-angle peak, cold: 1.37 deg
quantum small-angle peak, cold: 2.50 deg
zero-temperature quantum peak: 2.50 deg
assumed wag quantum: 50 meV
wag variance per component: 0.00743 rad^2
bond-angle peak with wag: 9.99 deg
increase of peak by wag: 15.0 %
soft tilt stiffness: 0.05 eV/rad^2
soft tilt, sqrt formula: 47.6 deg
soft tilt, full peak: 42.7 deg
assumed desorption barrier: 1.5 eV
assumed desorption prefactor: 1e+15 1/s
residence time: 7.9e+03 s
tilt period: 0.72 ps
all good
```
